# Reflection force on a single-channel gold contact and its first correction: verification in Python

```python
"""
Result under test: electrons reflected in a one-channel contact push on the
obstacle with the wind force
    F = (2 e V / h) * R * 2 hbar k = 2 k R e V / pi
V: bias, R: reflection probability, k: wave number at the Fermi energy.
For gold at 1 V and R = 0.1 this is near 0.1 nN, far below the breaking force.
Internal units: nm, eV, s.  c2 = hbar^2/(2m) in eV nm^2.
The scaled potential is u = U/c2, so that psi'' = (u - k^2) psi.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

e = sc.e
hbar = sc.hbar / e                          # eV s
h = sc.h / e                                # eV s
kB = sc.k / e                               # eV/K
c2 = sc.hbar**2 / (2 * sc.m_e) / e * 1e18   # eV nm^2
to_nN = e / 1e-9 * 1e9                      # nN per (eV/nm)

# Inputs: bias and reflection are set; material values are rough
bias = 1.0              # V, so e*bias is the same number in eV
R0 = 0.1
cell = 0.41             # nm, cubic cell edge with four atoms
spacing = 0.26          # nm, atom spacing in a chain
F_break = 1.5           # nN
temp = 300.0            # K
dx_barrier = 0.05       # nm, displacement from minimum to barrier top
p_phonon = 0.01         # phonon emission probability per electron
f_max = 4e12            # Hz, top phonon frequency

# Free-electron wave number, tested by counting states in a periodic box
density = 4 / cell**3
kF = (3 * np.pi**2 * density) ** (1 / 3)
EF = c2 * kF**2
box = 10.0
top = int(kF * box / (2 * np.pi)) + 1
g = np.arange(-top, top + 1)
n2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
counted = 2 * np.sum(n2 * (2 * np.pi / box)**2 <= kF**2)
assert abs(counted / (density * box**3) - 1) < 0.02   # finite-box surface error

# Asymmetric obstacle: two Gaussian bumps of unequal height
width, offset = 0.04, 0.07                  # nm


def potential(x, height, side):
    """Scaled potential and slope; side = -1 gives the mirror image."""
    y = side * x
    a = height * np.exp(-y**2 / (2 * width**2))
    b = 0.5 * height * np.exp(-(y - offset)**2 / (2 * width**2))
    slope = -(a * y + b * (y - offset)) / width**2
    return a + b, side * slope


def scatter(height, k, side=1):
    """Return R, T and integral |psi|^2 u' dx for unit incident amplitude."""
    x_left, x_right = -0.6, 0.6

    def rhs(x, y):
        u, slope = potential(x, height, side)
        return [y[1], (u - k**2) * y[0], abs(y[0])**2 * slope]

    start = np.exp(1j * k * x_right)
    sol = solve_ivp(rhs, (x_right, x_left), [start, 1j * k * start, 0j],
                    method="DOP853", rtol=1e-9, atol=1e-10, max_step=0.03)
    psi, dpsi, integral = sol.y[:, -1]
    incident = abs((psi + dpsi / (1j * k)) / 2)**2
    reflected = abs((psi - dpsi / (1j * k)) / 2)**2
    return reflected / incident, 1 / incident, -integral.real / incident


height = brentq(lambda q: scatter(q, kF)[0] - R0, 0.0, 400.0, xtol=1e-8)
grid = np.linspace(-0.3, 0.3, 2001)
peak = c2 * np.max(potential(grid, height, 1)[0])

# Momentum transfer and cancellation of oppositely incident waves
for k_test in (0.9 * kF, kF, 1.1 * kF):
    R_a, T_a, push_a = scatter(height, k_test)
    R_b, T_b, push_b = scatter(height, k_test, side=-1)
    assert abs(R_a + T_a - 1) < 1e-6
    assert abs(push_a / (4 * R_a * k_test**2) - 1) < 1e-5
    assert abs(push_a - push_b) < 1e-5 * push_a
    assert abs(R_a - R_b) < 1e-6


def from_waves(volts):
    """Force (eV/nm) and transmitted electrons per second from waves."""
    lo, hi = np.sqrt((EF - volts / 2) / c2), np.sqrt((EF + volts / 2) / c2)
    nodes, weights = np.polynomial.legendre.leggauss(8)
    force = rate = 0.0
    for t, w in zip(nodes, weights):
        k = (hi + lo) / 2 + t * (hi - lo) / 2
        _, T, push = scatter(height, k)
        dk = w * (hi - lo) / 2
        force += dk / np.pi * c2 * push
        rate += dk / np.pi * (2 * c2 * k / hbar) * T
    return force, rate


def wind(k, R, volts):
    return 2 * k * R * volts / np.pi        # eV/nm


F = wind(kF, R0, bias)
arrivals = 2 * bias / h
current = e * arrivals * (1 - R0)
small = 0.01
F_small, rate_small = from_waves(small)
assert abs(F_small / wind(kF, R0, small) - 1) < 1e-3
assert abs(rate_small / (2 * small / h * (1 - R0)) - 1) < 1e-3
F_waves, rate_waves = from_waves(bias)
assert abs(F_waves / F - 1) < 0.2           # R varies across the 1 eV window

# Neutral leads: find band-bottom shifts, then the momentum-flux difference
line_density = 2 * kF / np.pi


def edge_waves(U):
    return np.sqrt((EF + np.array([bias, -bias]) / 2 - U) / c2)


w_left = np.array([1 + R0, 1 - R0])
w_right = w_left[::-1]
U_left = brentq(lambda U: w_left @ edge_waves(U) / np.pi - line_density, -1, 1)
U_right = brentq(lambda U: w_right @ edge_waves(U) / np.pi - line_density,
                 -1, 1)


def flux_difference(UL, UR):
    both = w_left @ edge_waves(UL)**3 - w_right @ edge_waves(UR)**3
    return 2 * c2 / (3 * np.pi) * both


step = U_left - U_right
direct = line_density * step
F_rigid = flux_difference(0.0, 0.0)
F_net = flux_difference(U_left, U_right)
assert abs(F_rigid / F - 1) < 0.01
assert abs(step / (R0 * bias) - 1) < 0.02
assert abs(direct / F - 1) < 0.02
assert abs(F_net / F) < 0.02

# Chain wave number, barrier lowering and heating
k_chain = np.pi / (2 * spacing)
F_chain = wind(k_chain, R0, bias)
lowering = F * dx_barrier
speedup = np.exp(lowering / (kB * temp))


def heat_weight(f):
    x = h * f / (kB * temp)
    return (x / 2 / np.sinh(x / 2))**2 if x > 1e-9 else 1.0


branch = kB * quad(heat_weight, 0, f_max)[0]          # eV/(s K)
heat = arrivals * (1 - R0) * p_phonon * h * f_max     # eV/s
dT_balance = heat / (6 * branch)
dT = p_phonon * (1 - R0) * bias / (3 * kB)
assert abs(dT_balance / dT - 1) < 0.03      # classical phonon limit

# The claim itself
assert 0.05 < F * to_nN < 0.2
assert 0.05 < F_chain * to_nN < 0.2
assert F * to_nN < F_break / 5

area_cm2 = density ** (-2 / 3) * 1e-14
print(f"Bias: {bias:.1f} V; reflection probability: {R0:.2f}")
print(f"Rough cell edge: {cell:.2f} nm; chain spacing: {spacing:.2f} nm")
print(f"Electron density: {density:.1f} nm^-3")
print(f"States counted / electrons in 10 nm box: "
      f"{counted / (density * box**3):.4f}")
print(f"Fermi wave number: {kF:.2f} nm^-1")
print(f"Fermi energy: {EF:.2f} eV")
print(f"Arrival rate 2eV/h: {arrivals:.3e} s^-1")
print(f"Momentum per reflection 2 hbar k: {2*sc.hbar*kF*1e9:.3e} kg m/s")
print(f"Current: {current*1e6:.1f} uA")
print(f"Area per atom: {area_cm2*1e14:.4f} nm^2")
print(f"Current density: {current/area_cm2:.2e} A/cm^2")
print(f"Wind force: {F*to_nN:.4f} nN = {F:.3f} eV/nm")
print(f"Rough breaking force: {F_break:.1f} nN = {F_break/to_nN:.2f} eV/nm")
print(f"Breaking force / wind force: {F_break/(F*to_nN):.1f}")
print(f"Formal bias for wind = breaking force: "
      f"{bias*F_break/(F*to_nN):.1f} V")
print(f"Formal force at R = 1, same bias: {F*to_nN/R0:.2f} nN")
print("-- wave calculation, asymmetric model barrier --")
print(f"Barrier peak: {peak:.2f} eV")
for dE in (-0.5, 0.0, 0.5):
    R_E = scatter(height, np.sqrt((EF + dE) / c2))[0]
    print(f"R at Fermi energy {dE:+.1f} eV: {R_E:.4f}")
print(f"Force ratio waves/formula at 0.01 V: "
      f"{F_small/wind(kF, R0, small):.6f}")
print(f"Force from waves at 1 V: {F_waves*to_nN:.4f} nN")
print(f"Current from waves at 1 V: {rate_waves*e*1e6:.1f} uA")
print("-- neglected effects --")
print(f"Force at 1 V, constant R, exact k(E): {F_rigid*to_nN:.4f} nN")
print(f"Local potential-energy step: {step:.4f} eV")
print(f"Opposing pull on background: {direct*to_nN:.4f} nN")
print(f"Net force on neutral section, energy-independent R: {F_net*to_nN:.5f} nN")
print(f"Chain wave number: {k_chain:.2f} nm^-1")
print(f"Wind force with chain wave number: {F_chain*to_nN:.4f} nN")
print(f"Breaking force / chain wind force: {F_break/(F_chain*to_nN):.1f}")
print(f"Temperature: {temp:.0f} K; thermal energy: {kB*temp:.4f} eV")
print(f"Rough barrier displacement: {dx_barrier:.2f} nm")
print(f"Barrier lowering: {lowering:.4f} eV")
print(f"Escape-rate factor: {speedup:.2f}")
print(f"Rough phonon emission probability: {p_phonon:.2f}")
print(f"Rough top phonon frequency: {f_max/1e12:.1f} THz")
print(f"Heat released in contact: {heat*e*1e9:.1f} nW")
print(f"Heating, classical formula: {dT:.1f} K")
print(f"Heating, integrated conductance: {dT_balance:.1f} K")
print("every check passed")
```

Running it gives:

```
Bias: 1.0 V; reflection probability: 0.10
Rough cell edge: 0.41 nm; chain spacing: 0.26 nm
Electron density: 58.0 nm^-3
States counted / electrons in 10 nm box: 0.9990
Fermi wave number: 11.98 nm^-1
Fermi energy: 5.47 eV
Arrival rate 2eV/h: 4.836e+14 s^-1
Momentum per reflection 2 hbar k: 2.526e-24 kg m/s
Current: 69.7 uA
Area per atom: 0.0667 nm^2
Current density: 1.05e+11 A/cm^2
Wind force: 0.1222 nN = 0.763 eV/nm
Rough breaking force: 1.5 nN = 9.36 eV/nm
Breaking force / wind force: 12.3
Formal bias for wind = breaking force: 12.3 V
Formal force at R = 1, same bias: 1.22 nN
-- wave calculation, asymmetric model barrier --
Barrier peak: 3.44 eV
R at Fermi energy -0.5 eV: 0.1231
R at Fermi energy +0.0 eV: 0.1000
R at Fermi energy +0.5 eV: 0.0814
Force ratio waves/formula at 0.01 V: 1.000000
Force from waves at 1 V: 0.1227 nN
Current from waves at 1 V: 69.7 uA
-- neglected effects --
Force at 1 V, constant R, exact k(E): 0.1221 nN
Local potential-energy step: 0.0998 eV
Opposing pull on background: 0.1219 nN
Net force on neutral section, energy-independent R: 0.00034 nN
Chain wave number: 6.04 nm^-1
Wind force with chain wave number: 0.0616 nN
Breaking force / chain wind force: 24.3
Temperature: 300 K; thermal energy: 0.0259 eV
Rough barrier displacement: 0.05 nm
Barrier lowering: 0.0381 eV
Escape-rate factor: 4.37
Rough phonon emission probability: 0.01
Rough top phonon frequency: 4.0 THz
Heat released in contact: 11.5 nW
Heating, classical formula: 34.8 K
Heating, integrated conductance: 35.2 K
every check passed
```
